# Why phonon conductivity per slab width passes through a Knudsen minimum: test program

```python
"""
Knudsen minimum of phonon heat flow in a slab with diffuse walls.

Result under test: with momentum-conserving (normal) collisions only,
conductivity k = C v L / 3, and F = L/d depends only on delta = d/Lambda.
F diverges for thin slabs (grazing phonons) and for thick slabs (collective
flow), so k/d has a minimum. With enough grazing
directions removed, F rises from the start.

Symbols: d slab width, Lambda normal mean free path (unit of length in the
solvers), C heat capacity per volume, v phonon speed, slope m = |cosine of the
direction with the wall normal|, L mean path travelled before meeting a wall.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import toeplitz
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expn

rng = np.random.default_rng(12345)


def gauss(count, low, high):
    x, w = np.polynomial.legendre.leggauss(count)
    return low + (high - low) * (x + 1) / 2, w * (high - low) / 2


def directions(cut=0.0):
    """Slopes above the cut, with normalized momentum weights (1 - m^2)."""
    t, wt = gauss(60, 0.0, 1.0)
    slope = cut + (1 - cut) * t**4
    weight = 4 * t**3 * wt * (1 - slope**2)
    return slope, weight / weight.sum()


def slab(delta, slope, weight, normal=1.0, resist=0.0, specular=0.0):
    """Integral-equation solver on cells; returns F, first-flight part, drift.

    normal, resist: collision rates per path length; specular: wall
    reflection probability without loss of momentum along the slab.
    """
    n = 120 + int(15 * delta)
    h = delta / n
    normal = normal * np.ones_like(slope)
    rate = normal + resist
    a = rate * h / slope
    loss = -np.expm1(-a)
    decay = np.exp(-np.outer(a, np.arange(n)))
    transfer = loss**2 / (a * rate)
    column = np.empty_like(decay)
    column[:, 0] = (1 - loss / a) / rate
    column[:, 1:] = transfer[:, None] * decay[:, :-1]
    mirrored = np.any(np.asarray(specular) > 0)
    image = specular / (1 - specular * np.exp(-a * n)) * transfer

    def operator(factor):
        c = factor @ column
        matrix = 0.5 * toeplitz(c) + 0.5 * c[0] * np.eye(n)
        if mirrored:
            back = (decay.T * (factor * image)) @ decay[:, ::-1]
            matrix = matrix + 0.5 * (back + back[::-1, ::-1])
        return matrix

    one = np.ones(n)
    g0 = operator(weight)
    g1 = operator(weight * normal)
    g2 = operator(weight * normal**2)
    drift = np.linalg.solve(np.sum(weight * normal) * np.eye(n) - g2, g1 @ one)
    first = np.mean(g0 @ one)
    total = first + np.mean(g1 @ drift)
    return total / delta, first / delta, drift


def path_from_slope(m, delta, drift):
    """Mean path to the wall for phonons that start with slope m."""
    h = delta / len(drift)
    a = h / m
    loss = -np.expm1(-a)
    entering, total = 0.0, 0.0
    for source in 1 + drift:
        total += source + (entering - source) * loss / a
        entering = source + (entering - source) * np.exp(-a)
    return total / len(drift)


def random_walk(delta, count, start=None):
    """Direct simulation of the path to the wall, with standard error."""
    def draw(size):
        m = 2 * np.sin(np.arcsin(rng.random(size)) / 3)
        return np.maximum(m, 1e-14) * rng.choice([-1.0, 1.0], size)
    y = delta * rng.random(count)
    m = draw(count) if start is None else np.full(count, start)
    path = np.zeros(count)
    index = np.arange(count)
    while index.size:
        flight = rng.exponential(size=index.size)
        wall = np.where(m > 0, delta - y, -y) / m
        step = np.minimum(flight, wall)
        path[index] += step
        stay = flight < wall
        y = (y + m * step)[stay]
        index = index[stay]
        m = draw(index.size)
    return path.mean(), path.std() / np.sqrt(count)


def boltzmann(delta, cells=200, sweeps=60):
    """Directional Boltzmann equation with diffuse re-emission at the walls."""
    m, wm = gauss(24, 0.0, 1.0)
    az = 2 * np.pi * (np.arange(8) + 0.5) / 8
    along = np.sqrt(1 - m[:, None]**2) * np.cos(az)
    mux = np.array([along, along])
    up = np.repeat(m[:, None], 8, axis=1)
    muy = np.array([up, -up])
    solid = np.array([np.repeat(wm[:, None], 8, axis=1) / 16] * 2)
    h = delta / cells
    keep, inverse = up / h - 0.5, 1 / (up / h + 0.5)
    edge = np.zeros((cells + 1, 2, 24, 8))
    density, jx, jy = np.zeros((3, cells))

    def mean(f, g):
        return np.einsum('iabc,abc->i', f, g * solid)

    for _ in range(sweeps):
        source = (mux + density[:, None, None, None]
                  + 3 * mux * jx[:, None, None, None]
                  + 3 * muy * jy[:, None, None, None])
        edge[0, 0] = 4 * np.sum(solid[1] * up * edge[0, 1])
        edge[-1, 1] = 4 * np.sum(solid[0] * up * edge[-1, 0])
        for i in range(cells):
            j = cells - 1 - i
            edge[i + 1, 0] = (keep * edge[i, 0] + source[i, 0]) * inverse
            edge[j, 1] = (keep * edge[j + 1, 1] + source[j, 1]) * inverse
        middle = (edge[1:] + edge[:-1]) / 2
        density = mean(middle, np.ones_like(mux))
        jx, jy = mean(middle, mux), mean(middle, muy)
    second = 3 * mean(edge, mux * muy**2)
    return 3 * jx.mean() / delta, second[cells // 2] - second[0]


def find_minimum(slope, weight, high=8.0, **options):
    found = minimize_scalar(
        lambda s: slab(np.exp(s), slope, weight, **options)[0],
        bounds=(np.log(0.05), np.log(high)), method='bounded',
        options={'xatol': 1e-4})
    return np.exp(found.x), found.fun


slope, weight = directions()

# Three independent roads to the same heat flow, and the exact moment law.
F_one = slab(1.0, slope, weight)[0]
F_bte, moment_rise = boltzmann(1.0)
F_walk, F_error = random_walk(1.0, 300000)
assert abs(F_bte / F_one - 1) < 5e-3
assert abs(F_walk - F_one) < 4 * F_error + 1e-3
assert abs(moment_rise - 1 / 8) < 1e-3

# First-flight formula, thin-slab logarithm and thick-slab slope.
for delta in (0.1, 1.0, 5.0):
    formula = (1 - 3 / (8 * delta)
               * (1 - 4 * (expn(3, delta) - expn(5, delta)))) / delta
    assert abs(slab(delta, slope, weight)[1] / formula - 1) < 1e-4
thin = 1e-4
F_thin = slab(thin, slope, weight)[0]
F_log = 0.75 * (np.log(1 / thin) + 1 - np.euler_gamma)
assert abs(F_thin - F_log) < 0.01
thick_slope = (slab(24., slope, weight)[0] - slab(12., slope, weight)[0]) / 12
assert abs(thick_slope / (5 / 12) - 1) < 0.01

# The minimum and the opposite trends of its two parts.
delta_min, F_min = find_minimum(slope, weight)
grid = np.geomspace(0.01, 12, 40)
curve = np.array([slab(x, slope, weight)[:2] for x in grid])
assert np.all(np.diff(curve[:, 1]) < 0)
assert np.all(np.diff(curve[:, 0] - curve[:, 1]) > 0)
assert np.all(np.diff(grid * curve[:, 0]) > 0)
assert np.sum(np.diff(np.sign(np.diff(curve[:, 0]))) != 0) == 1
assert curve[0, 0] > F_min and curve[-1, 0] > F_min


# Remove grazing directions: does the initial fall disappear?
def slope_formula(cut):
    norm = 2 / 3 - cut + cut**3 / 3
    inverse = (-np.log(cut) - (1 - cut**2) / 2) / norm
    inverse_square = (1 / cut - 2 + cut) / norm
    return inverse**2 / 4 - inverse_square / 6


def slope_numeric(cut):
    s, w = directions(cut)
    return (slab(3e-4, s, w)[0] - slab(1e-4, s, w)[0]) / 2e-4


cut_star = brentq(slope_formula, 0.03, 0.3)
slopes = {c: (slope_formula(c), slope_numeric(c)) for c in (0.05, 0.2)}
for exact, numeric in slopes.values():
    assert abs(exact - numeric) < 0.02
assert slope_numeric(0.9 * cut_star) < 0 < slope_numeric(1.1 * cut_star)
s_cut, w_cut = directions(0.2)
cut_curve = np.array([slab(x, s_cut, w_cut)[0] for x in grid])
assert np.all(np.diff(cut_curve) > 0)

# Who loses and who gains path by collisions at the minimum?
drift_min = slab(delta_min, slope, weight)[2]
paths = {m: path_from_slope(m, delta_min, drift_min) / delta_min
         for m in (0.05, 0.5)}
for m, value in paths.items():
    sample, error = random_walk(delta_min, 100000, start=m)
    assert abs(sample / delta_min - value) < 4 * error / delta_min + 2e-3
assert paths[0.05] < 1 / (2 * 0.05) and paths[0.5] > 1 / (2 * 0.5)
cross = brentq(lambda m: path_from_slope(m, delta_min, drift_min)
               - delta_min / (2 * m), 0.05, 0.5)

# Example: rough round values for a clean dielectric film at low temperature.
speed, temperature, free_path = 4000.0, 15.0, 10e-6
resist_path, rough_lapped, rough_polished = 1e-3, 20e-9, 1e-9
x, wx = gauss(24, 0.0, 30.0)
thermal = wx * x**4 * np.exp(-x) / np.expm1(-x)**2
k_thermal = const.k * temperature / (const.hbar * speed)
heat_capacity = 3 * const.k * k_thermal**3 / (2 * np.pi**2) * thermal.sum()
debye_law = 2 * np.pi**2 / 5 * const.k * k_thermal**3
assert abs(heat_capacity / debye_law - 1) < 1e-4
thermal /= thermal.sum()
wave_number = k_thermal * np.sum(thermal * x)
wavelength = 2 * np.pi / wave_number
d_min = delta_min * free_path


def conductivity(width):
    F = slab(width / free_path, slope, weight)[0]
    return heat_capacity * speed * width * F / 3


# Neglected effects: shift of the minimum only; the thick side can change more.
# Roughness is taken at one typical wavelength, not over the thermal spectrum.
resist_rate = free_path / resist_path
with_resist = find_minimum(slope, weight, high=5.0, resist=resist_rate)
with_lapped = find_minimum(
    slope, weight, specular=np.exp(-(2 * wave_number * rough_lapped * slope)**2))
with_polished = find_minimum(
    slope, weight, high=20.0,
    specular=np.exp(-(2 * wave_number * rough_polished * slope)**2))
rate_x = x**2 / np.sum(thermal * x**2)
with_spectrum = find_minimum(
    np.tile(slope, len(x)), np.outer(thermal, weight).ravel(),
    normal=np.repeat(rate_x, len(slope)))


def has_rise(rate):
    values = [slab(t, slope, weight, resist=rate)[0]
              for t in np.geomspace(0.2, 8, 25)]
    return bool(np.any(np.diff(values) > 0))


low, high = 1e-3, 1.0
assert has_rise(low) and not has_rise(high)
for _ in range(10):
    middle = np.sqrt(low * high)
    low, high = (middle, high) if has_rise(middle) else (low, middle)
critical_ratio = 1 / np.sqrt(low * high)

print("CHECKS (F = L/d, delta = d/Lambda, no unit)")
print(f"F at delta=1, integral equation: {F_one:.4f}")
print(f"F at delta=1, directional Boltzmann: {F_bte:.4f}")
print(f"F at delta=1, random walk: {F_walk:.4f} +- {F_error:.4f}")
print(f"second-moment rise wall to centre, delta=1: {moment_rise:.5f}")
print(f"F at delta=1e-4: {F_thin:.4f}; logarithmic law: {F_log:.4f}")
print(f"thick-slab slope dF/ddelta: {thick_slope:.4f}; 5/12 = {5/12:.4f}")
print("CURVE: delta, F, before first collision, after it")
for t in (0.01, 0.1, 0.3, delta_min, 3.0, 10.0):
    total, first, _ = slab(t, slope, weight)
    print(f"  {t:.3f}  {total:.3f}  {first:.3f}  {total - first:.3f}")
print(f"minimum: delta = {delta_min:.3f}, F = {F_min:.4f}")
print("GRAZING DIRECTIONS REMOVED")
for c, (exact, numeric) in slopes.items():
    print(f"cut m<{c}: F'(0) formula {exact:.3f}, numeric {numeric:.3f}")
print(f"cut that ends the initial fall: m = {cut_star:.4f}")
print(f"  as angle from wall plane: {np.degrees(np.arcsin(cut_star)):.2f} deg")
for t in (0.01, 1.0, 10.0):
    print(f"F with m<0.2 removed, delta={t}: {slab(t, s_cut, w_cut)[0]:.3f}")
print("PATH TO WALL AT THE MINIMUM, in units of d")
for m, value in paths.items():
    print(f"start m={m}: free {1 / (2 * m):.2f}, with collisions {value:.2f}")
print(f"crossover: m = {cross:.3f}, {np.degrees(np.arcsin(cross)):.1f} deg")
print("EXAMPLE (rough round parameters)")
print(f"speed {speed:.0f} m/s, temperature {temperature:.0f} K")
print(f"normal mean free path: {free_path * 1e6:.0f} um")
print(f"heat capacity: {heat_capacity:.0f} J/(m^3 K)")
for width in (1e-6, d_min, 100e-6):
    k = conductivity(width)
    print(f"d = {width * 1e6:.2f} um: k = {k:.1f} W/(m K), "
          f"k/d = {k / (width * 1e6):.2f} W/(m K um)")
print("NEGLECTED EFFECTS: position and value of the minimum (roughness: one wavelength)")
print(f"resistive path {resist_path * 1e3:.0f} mm: "
      f"delta {with_resist[0]:.3f}, F {with_resist[1]:.3f}")
print(f"smallest resistive/normal path ratio with a minimum: "
      f"{critical_ratio:.1f}")
print(f"roughness {rough_lapped * 1e9:.0f} nm: "
      f"delta {with_lapped[0]:.3f}, F {with_lapped[1]:.3f}")
print(f"roughness {rough_polished * 1e9:.0f} nm: "
      f"delta {with_polished[0]:.3f}, F {with_polished[1]:.3f}")
print(f"normal rate ~ frequency^2 (same mean rate): "
      f"delta {with_spectrum[0]:.3f}, F {with_spectrum[1]:.3f}")
print(f"typical phonon wavelength: {wavelength * 1e9:.2f} nm")
print(f"wavelength / width at minimum: {wavelength / d_min:.1e}")
print("verified")
```

Running it gives:

```
CHECKS (F = L/d, delta = d/Lambda, no unit)
F at delta=1, integral equation: 2.2427
F at delta=1, directional Boltzmann: 2.2427
F at delta=1, random walk: 2.2388 +- 0.0040
second-moment rise wall to centre, delta=1: 0.12500
F at delta=1e-4: 7.2301; logarithmic law: 7.2248
thick-slab slope dF/ddelta: 0.4139; 5/12 = 0.4167
CURVE: delta, F, before first collision, after it
  0.010  3.924  3.776  0.148
  0.100  2.647  2.091  0.556
  0.300  2.286  1.352  0.934
  0.630  2.200  0.915  1.285
  3.000  2.883  0.292  2.591
  10.000  5.683  0.096  5.587
minimum: delta = 0.630, F = 2.1996
GRAZING DIRECTIONS REMOVED
cut m<0.05: F'(0) formula -0.780, numeric -0.779
cut m<0.2: F'(0) formula 0.311, numeric 0.311
cut that ends the initial fall: m = 0.0813
  as angle from wall plane: 4.67 deg
F with m<0.2 removed, delta=0.01: 1.206
F with m<0.2 removed, delta=1.0: 1.486
F with m<0.2 removed, delta=10.0: 4.098
PATH TO WALL AT THE MINIMUM, in units of d
start m=0.05: free 10.00, with collisions 3.52
start m=0.5: free 1.00, with collisions 1.64
crossover: m = 0.181, 10.5 deg
EXAMPLE (rough round parameters)
speed 4000 m/s, temperature 15 K
normal mean free path: 10 um
heat capacity: 6450 J/(m^3 K)
d = 1.00 um: k = 22.8 W/(m K), k/d = 22.77 W/(m K um)
d = 6.30 um: k = 119.2 W/(m K), k/d = 18.92 W/(m K um)
d = 100.00 um: k = 4887.4 W/(m K), k/d = 48.87 W/(m K um)
NEGLECTED EFFECTS: position and value of the minimum (roughness: one wavelength)
resistive path 1 mm: delta 0.684, F 2.168
smallest resistive/normal path ratio with a minimum: 19.0
roughness 20 nm: delta 0.632, F 2.200
roughness 1 nm: delta 1.036, F 2.558
normal rate ~ frequency^2 (same mean rate): delta 0.788, F 2.368
typical phonon wavelength: 2.67 nm
wavelength / width at minimum: 4.2e-04
verified
```
